## Charging frequency of a tungsten flake in oxygen

A tungsten flake in an O₂ discharge is modelled as a conducting sphere of radius $a$, at potential $-V$ with $V>0$ relative to the surrounding plasma. Its charge is $Q=-Ze=-4\pi\varepsilon_0 aV$, treated as continuous, with $a\ll\lambda_{Di}$. Collisionless Maxwellian electrons and O₂⁺ ions, of constant densities $n_e$, $n_i$ and temperatures $T_e$, $T_i$, stick on impact. Electron emission and negative-ion current are left out; negative ions in the plasma allow $n_e\neq n_i$.

**Problem.** The following data were made for this exercise and rounded. The standard uncertainties are independent.

| Quantity | Value | Uncertainty |
|---|---|---|
| $V$ (V) | 5.6 | 0.1 |
| $Z$ | 1950 | 40 |
| Charge relaxation rate $\nu_{ch}$ (s⁻¹) | 1.05 × 10⁶ | 5 × 10⁴ |

Take $k_BT_e$ = 3 eV, $k_BT_i$ = 0.03 eV and $m_i$ = 31.998 amu as free of error. Infer $a$, $n_i$ and $n_e/n_i$, and compare the charging time with the period at 13.56 MHz.

**Solution.** In orbital-motion-limited (OML) theory, a particle of initial kinetic energy $E$ has collection cross-section $\pi a^2(1+eV/E)$ if it is an ion. For an electron it is $\pi a^2(1-eV/E)$ when $E>eV$, and zero otherwise. Averaging over the Maxwellian fluxes gives

$$I_i=\pi a^2n_ie\bar v_i\left(1+\frac{eV}{k_BT_i}\right),\qquad I_e=-\pi a^2n_ee\bar v_e\,e^{-eV/k_BT_e},$$

with $\bar v_s=\sqrt{8k_BT_s/\pi m_s}$. Let $z=eV/k_BT_e$ at equilibrium and $\theta=T_i/T_e$. The balance $I_i+I_e=0$ yields

$$\frac{n_e}{n_i}=\sqrt{\frac{m_e\theta}{m_i}}\left(1+\frac z\theta\right)e^z .$$

A small charge disturbance obeys $d\,\delta Q/dt=-\nu_{ch}\,\delta Q$, where

$$\nu_{ch}=-\frac{d(I_i+I_e)}{dQ}=\frac{1}{4\pi\varepsilon_0a}\frac{d(I_i+I_e)}{dV}.$$

At equilibrium $dI_e/dV=eI_i/k_BT_e$, so

$$\nu_{ch}=\frac{a\,\omega_{pi}}{\sqrt{2\pi}\,\lambda_{Di}}(1+z+\theta),$$

with $\omega_{pi}^2=n_ie^2/\varepsilon_0m_i$ and $\lambda_{Di}^2=\varepsilon_0k_BT_i/n_ie^2$. Since $\omega_{pi}/\lambda_{Di}\propto n_i$, the charging time $1/\nu_{ch}$ scales as $1/(an_i)$ at fixed temperatures, ion mass and $n_e/n_i$.

Inversion gives

$$a=\frac{Ze}{4\pi\varepsilon_0V},\qquad n_i=\frac{\nu_{ch}\,\varepsilon_0\sqrt{2\pi m_ik_BT_i}}{ae^2(1+z+\theta)}.$$

With $z$ = 1.87, the results are:

- $a$ = 501 nm
- $n_i$ = 1.01 × 10¹⁰ cm⁻³
- $n_e/n_i$ = 0.502

The inferred $a/\lambda_{Di}$ is 0.039, below one twentieth, consistent with the premise of a small grain.

**Errors.** Because $\delta z/z=\delta V/V$, logarithmic differentiation gives, to first order,

$$\frac{\delta a}{a}=\frac{\delta Z}{Z}-\frac{\delta V}{V},$$

$$\frac{\delta n_i}{n_i}=\frac{\delta\nu_{ch}}{\nu_{ch}}-\frac{\delta Z}{Z}+\frac{1+\theta}{1+z+\theta}\frac{\delta V}{V},$$

$$\frac{\delta(n_e/n_i)}{n_e/n_i}=\frac{z(1+z+\theta)}{z+\theta}\frac{\delta V}{V}.$$

Adding the independent terms in quadrature gives relative standard uncertainties of 2.7 % in $a$, 5.2 % in $n_i$ and 5.1 % in $n_e/n_i$. The density ratio amplifies the relative error of $V$ by a factor 2.86.

**Comparison with the rf period.** The charging time is 952 ns and the period is 73.7 ns. A charge disturbance therefore takes 12.9 periods to fall by a factor $e$, and loses 7.5 % of its size in one period.